# Spin-Torque Resonance Efficiency from Symmetric and Antisymmetric Amplitudes: a numerical check

```python
"""Spin-torque ferromagnetic resonance: efficiency from the lineshape.

Result under test:
    xi = (S/A) * P * sqrt(1 + Bk/B0),   P = 2 pi r_e n t d = e mu0 M t d / hbar
S, A : symmetric and antisymmetric Lorentzian amplitudes of the voltage
n    : Bohr magnetons per volume, M = n mu_B; t, d : magnet and metal thickness
B0   : resonance field; Bk : easy-plane field; r_e : classical electron radius
Fields are spin-flip energies hbar*gamma*B in eV (g = 2); lengths in angstrom;
current density is hbar*j/e in eV/angstrom^2.  Current flows along x, the film
normal is z, and the magnet lies above the metal.
xi > 0: the delivered magnetic moment is along the Oersted field.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import least_squares

# ---------------- chosen model parameters ----------------
n_mub = 0.08            # Bohr magnetons per angstrom^3
t_mag = 40.0            # angstrom
d_metal = 60.0          # angstrom
strip_width = 1.0e5     # angstrom
photon = 4.0e-5         # eV
b_k = 9.0e-5            # eV
damping = 0.02
phi_main = np.pi / 4
current = 4.0e-7        # eV/angstrom^2
xi_true = 0.08
xi_field = 0.02         # field-like efficiency, used only in the failure case

# ---------------- derived formulas ----------------
r_e = const.physical_constants["classical electron radius"][0] * 1e10
prefactor = 2 * np.pi * r_e * n_mub * t_mag * d_metal
b_oersted = 2 * np.pi * r_e * current * d_metal
b_damp = xi_true * current / (n_mub * t_mag)
b_fieldlike = xi_field * current / (n_mub * t_mag)
b_res = -b_k / 2 + np.sqrt(b_k**2 / 4 + photon**2)
root_factor = np.sqrt(1 + b_k / b_res)
ratio_formula = b_damp / b_oersted / root_factor

# ---------------- unit reduction checked in SI ----------------
mu_b = const.hbar * const.e / (2 * const.m_e)
gamma_si = const.e / const.m_e
m_si = n_mub * 1e30 * mu_b
j_si = current * const.e * 1e20 * const.e / const.hbar
t_si, d_si = t_mag * 1e-10, d_metal * 1e-10
field_to_ev = const.hbar * gamma_si / const.e
prefactor_si = const.e * const.mu_0 * m_si * t_si * d_si / const.hbar
oersted_si = const.mu_0 * j_si * d_si / 2 * field_to_ev
damp_si = const.hbar * xi_true * j_si / (2 * const.e * m_si * t_si) * field_to_ev
assert abs(prefactor_si / prefactor - 1) < 1e-7
assert abs(oersted_si / b_oersted - 1) < 1e-7
assert abs(damp_si / b_damp - 1) < 1e-7
b_saturation = const.mu_0 * m_si * field_to_ev


# ---------------- Oersted field by Biot-Savart integration ----------------
def width_kernel(gap):
    """Width-averaged field of a current sheet at height gap, over its
    infinite-width value.  Lateral distance s = |gap| sinh(y)."""
    if abs(gap) < 1e-9:
        return 0.0
    g = abs(gap)
    top = np.arcsinh(strip_width / g)
    value = quad(lambda y: 2 * (1 - g * np.sinh(y) / strip_width) / np.cosh(y),
                 0, top, epsabs=1e-10, limit=200)[0]
    return np.sign(gap) * value / np.pi


def mean_layer_field(sources, targets):
    return np.mean([width_kernel(zt - zs) for zs in sources for zt in targets])


cells = (np.arange(20) + 0.5) / 20
z_metal = -d_metal * cells
z_mag = t_mag * cells
oersted_ratio = mean_layer_field(z_metal, z_mag)
mean_gap = (d_metal + t_mag) / 2
width_loss = (2 * mean_gap / (np.pi * strip_width)
              * (1 + np.log(strip_width / mean_gap)))
assert abs(oersted_ratio - (1 - width_loss)) < 1e-4
self_uniform = mean_layer_field(z_mag, z_mag)
self_lower_half = mean_layer_field(z_mag[:10], z_mag)
assert abs(self_uniform) < 1e-9
assert abs(self_lower_half - 0.5) < 0.01   # nonuniform current does not cancel


# ---------------- full nonlinear Landau-Lifshitz-Gilbert equation ----------
# Time is in units of 1/omega and fields in units of the photon energy.
def llg(m, bx, by, anis, moment_y, alpha):
    """Rate of change of the unit vector m; moment_y is the signed
    damping-like field for a delivered moment along y."""
    mx, my, mz = m
    bz = -anis * mz
    gx = mz * by - my * bz - moment_y * mx * my
    gy = mx * bz - mz * bx + moment_y * (1 - my * my)
    gz = my * bx - mx * by - moment_y * my * mz
    out = np.empty_like(m)
    out[0] = gx + alpha * (my * gz - mz * gy)
    out[1] = gy + alpha * (mz * gx - mx * gz)
    out[2] = gz + alpha * (mx * gy - my * gx)
    out /= 1 + alpha**2
    return out


k_s, b0_s = b_k / photon, b_res / photon
o_s, d_s, f_s = b_oersted / photon, b_damp / photon, b_fieldlike / photon

# ---------------- pole formula against a numerical Jacobian ----------------
strong_damping = 0.3
e1 = np.array([np.cos(phi_main), np.sin(phi_main), 0.0])
e2 = np.array([-np.sin(phi_main), np.cos(phi_main), 0.0])
e3 = np.array([0.0, 0.0, 1.0])
frame = np.array([e2, e3])
drive_o = -o_s * np.cos(phi_main)
drive_d = -d_s * np.cos(phi_main)
residue = ((b0_s + k_s) * drive_o + 1j * drive_d) / (2 * b0_s + k_s)
mirror = (b0_s * drive_o - 1j * drive_d) / (2 * b0_s + k_s)
pole_error = 0.0
for field in (0.1, 0.3, b0_s, 0.6, 1.5):
    def rate(m, sign=0.0):
        return llg(m, field * e1[0], field * e1[1] - sign * o_s, k_s,
                   -sign * d_s, strong_damping)
    eps = 1e-4
    jac = np.array([frame @ (rate(e1 + eps * e) - rate(e1 - eps * e)) / (2 * eps)
                    for e in frame]).T
    force = frame @ (rate(e1, 1.0) - rate(e1, -1.0)) / 2
    u_numeric = np.linalg.solve(1j * np.eye(2) - jac, force)[0]
    z = field + 1j * strong_damping
    u_poles = residue / (z - b0_s) + mirror / (z + b0_s + k_s)
    pole_error = max(pole_error, abs(u_numeric / u_poles - 1))
assert pole_error < 1e-6

# ---------------- voltage traces from time integration ----------------
# Rows: both drives; Oersted only; both drives at 200 degrees; field-like added.
phi_other = np.deg2rad(200.0)
phis = np.array([phi_main, phi_main, phi_other, phi_main])[:, None]
field_drive = -np.array([o_s, o_s, o_s, o_s + f_s])[:, None]
moment_drive = -np.array([d_s, 0.0, d_s, d_s])[:, None]
fields = b0_s + damping * np.linspace(-10, 10, 41)
bx = fields * np.cos(phis)
by0 = fields * np.sin(phis)
m = np.array([np.cos(phis) + 0 * bx, np.sin(phis) + 0 * bx, 0 * bx])
steps, periods = 100, 90
h = 2 * np.pi / steps
half_cos = np.cos(np.arange(2 * steps + 1) * h / 2)
stage_by = [by0 + field_drive * c for c in half_cos]
stage_moment = [moment_drive * c for c in half_cos]
voltage = np.zeros_like(bx)
for period in range(periods):
    for k in range(steps):
        if period == periods - 1:
            # current times resistance, with resistance change equal to mx^2
            voltage += half_cos[2 * k] * m[0]**2 / steps
        a, b, c = 2 * k, 2 * k + 1, 2 * k + 2
        k1 = llg(m, bx, stage_by[a], k_s, stage_moment[a], damping)
        k2 = llg(m + h / 2 * k1, bx, stage_by[b], k_s, stage_moment[b], damping)
        k3 = llg(m + h / 2 * k2, bx, stage_by[b], k_s, stage_moment[b], damping)
        k4 = llg(m + h * k3, bx, stage_by[c], k_s, stage_moment[c], damping)
        m = m + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
assert np.max(np.abs(np.sum(m**2, axis=0) - 1)) < 1e-5


def fit_line(trace):
    """Fit S, A, a linear background, center and width; return S, A, B0, width."""
    scale = np.max(np.abs(trace))

    def solve(p):
        delta, width = fields - p[0], abs(p[1])
        den = delta**2 + width**2
        basis = np.array([width**2 / den, delta * width / den,
                          np.ones_like(fields), fields - fields.mean()]).T
        coef = np.linalg.lstsq(basis, trace / scale, rcond=None)[0]
        return coef, basis @ coef - trace / scale

    start = [fields.mean() + 0.3 * damping, 1.4 * damping]
    best = least_squares(lambda p: solve(p)[1], start, x_scale=0.01,
                         xtol=1e-12, ftol=1e-12, gtol=1e-12)
    coef = solve(best.x)[0] * scale
    return coef[0], coef[1], best.x[0], abs(best.x[1])


def efficiency(s, a, center):
    return s / a * prefactor * np.sqrt(1 + k_s / center)


fits = [fit_line(v) for v in voltage]
s_fit, a_fit, center_fit, width_fit = fits[0]
xi_fit = efficiency(s_fit, a_fit, center_fit)
xi_other = efficiency(*fits[2][:3])
xi_apparent = efficiency(*fits[3][:3])
xi_apparent_formula = xi_true / (1 + xi_field / prefactor)
common = 0.5 * np.sin(2 * phi_main) * np.cos(phi_main) / (
    (2 * b0_s + k_s) * damping)
s_formula = common * d_s
a_formula = common * (b0_s + k_s) * o_s
angle_formula = (np.sin(2 * phi_other) * np.cos(phi_other)
                 / (np.sin(2 * phi_main) * np.cos(phi_main)))
angle_fit = fits[2][0] / s_fit
oersted_only = fits[1][0] / fits[1][1]

# Tolerances cover weak nonlinearity and the curved background of the line.
assert abs(center_fit / b0_s - 1) < 2e-3
assert abs(width_fit / damping - 1) < 3e-3
assert abs(s_fit / s_formula - 1) < 5e-3
assert abs(a_fit / a_formula - 1) < 5e-3
assert abs(xi_fit / xi_true - 1) < 5e-3
assert abs(xi_other / xi_true - 1) < 5e-3
assert abs(angle_fit / angle_formula - 1) < 5e-3
assert abs(oersted_only) < 5e-3
assert abs(xi_apparent / xi_apparent_formula - 1) < 5e-3

# ---------------- printed numbers ----------------
print(f"moment density n = {n_mub:.3f} Bohr magnetons/angstrom^3")
print(f"magnet thickness t = {t_mag:.1f} angstrom")
print(f"metal thickness d = {d_metal:.1f} angstrom")
print(f"strip width = {strip_width:.1e} angstrom")
print(f"photon energy = {photon:.3e} eV")
print(f"easy-plane field Bk = {b_k:.3e} eV")
print(f"saturation field mu0*M = {b_saturation:.4e} eV")
print(f"Gilbert damping = {damping:.3f}")
print(f"field angle = {np.rad2deg(phi_main):.1f} degrees")
print(f"current density hbar*j/e = {current:.2e} eV/angstrom^2")
print(f"input efficiency xi = {xi_true:.4f}")
print(f"classical electron radius = {r_e:.5e} angstrom")
print(f"prefactor P = {prefactor:.6f}")
print(f"prefactor P from SI constants = {prefactor_si:.6f}")
print(f"Oersted field = {b_oersted:.4e} eV")
print(f"damping-like field = {b_damp:.4e} eV")
print(f"damping-like/Oersted field ratio = {b_damp / b_oersted:.4f}")
print(f"resonance field B0, formula = {b_res:.5e} eV")
print(f"resonance field B0, formula = {b_res / field_to_ev:.5f} T")
print(f"resonance field B0, fitted = {center_fit * photon:.5e} eV")
print(f"half width, formula = {damping * photon:.4e} eV")
print(f"half width, fitted = {width_fit * photon:.4e} eV")
print(f"square-root factor = {root_factor:.5f}")
print(f"S/(I*DeltaR), formula = {s_formula:.5e}")
print(f"S/(I*DeltaR), fitted = {s_fit:.5e}")
print(f"A/(I*DeltaR), formula = {a_formula:.5e}")
print(f"A/(I*DeltaR), fitted = {a_fit:.5e}")
print(f"S/A, formula = {ratio_formula:.5f}")
print(f"S/A, fitted = {s_fit / a_fit:.5f}")
print(f"efficiency recovered from fit = {xi_fit:.5f}")
print(f"second field angle = {np.rad2deg(phi_other):.1f} degrees")
print(f"efficiency recovered at second angle = {xi_other:.5f}")
print(f"S(second angle)/S(first angle), formula = {angle_formula:.4f}")
print(f"S(second angle)/S(first angle), fitted = {angle_fit:.4f}")
print(f"S/A with Oersted field only, fitted = {oersted_only:.1e}")
print(f"added field-like efficiency = {xi_field:.4f}")
print(f"apparent efficiency, formula = {xi_apparent_formula:.5f}")
print(f"apparent efficiency, fitted = {xi_apparent:.5f}")
print(f"efficiency if Bk replaces mu0*M in P = {xi_fit * b_k / b_saturation:.5f}")
print(f"Oersted field, finite/infinite width = {oersted_ratio:.5f}")
print(f"magnet self-field, uniform current (relative) = {abs(self_uniform):.1e}")
print(f"magnet self-field, lower-half current (relative) = {self_lower_half:.3f}")
print(f"damping in pole-formula test = {strong_damping:.2f}")
print(f"largest relative error of pole formula = {pole_error:.1e}")
print("checks complete")
```

It prints:

```
moment density n = 0.080 Bohr magnetons/angstrom^3
magnet thickness t = 40.0 angstrom
metal thickness d = 60.0 angstrom
strip width = 1.0e+05 angstrom
photon energy = 4.000e-05 eV
easy-plane field Bk = 9.000e-05 eV
saturation field mu0*M = 1.0793e-04 eV
Gilbert damping = 0.020
field angle = 45.0 degrees
current density hbar*j/e = 4.00e-07 eV/angstrom^2
input efficiency xi = 0.0800
classical electron radius = 2.81794e-05 angstrom
prefactor P = 0.033995
prefactor P from SI constants = 0.033995
Oersted field = 4.2494e-09 eV
damping-like field = 1.0000e-08 eV
damping-like/Oersted field ratio = 2.3533
resonance field B0, formula = 1.52080e-05 eV
resonance field B0, formula = 0.13137 T
resonance field B0, fitted = 1.52080e-05 eV
half width, formula = 8.0000e-07 eV
half width, fitted = 8.0001e-07 eV
square-root factor = 2.63020
S/(I*DeltaR), formula = 1.46805e-03
S/(I*DeltaR), fitted = 1.46802e-03
A/(I*DeltaR), formula = 1.64079e-03
A/(I*DeltaR), fitted = 1.64076e-03
S/A, formula = 0.89472
S/A, fitted = 0.89472
efficiency recovered from fit = 0.08000
second field angle = 200.0 degrees
efficiency recovered at second angle = 0.08000
S(second angle)/S(first angle), formula = -0.8542
S(second angle)/S(first angle), fitted = -0.8542
S/A with Oersted field only, fitted = -7.3e-06
added field-like efficiency = 0.0200
apparent efficiency, formula = 0.05037
apparent efficiency, fitted = 0.05037
efficiency if Bk replaces mu0*M in P = 0.06671
Oersted field, finite/infinite width = 0.99729
magnet self-field, uniform current (relative) = 7.1e-17
magnet self-field, lower-half current (relative) = 0.499
damping in pole-formula test = 0.30
largest relative error of pole formula = 8.9e-13
checks complete
```
